**Normal field gradient at a curved equipotential junction**

The program tests the law ∂E_n/∂n = ρ/ε − (κ1 + κ2)E_n, where E_n is the field along the unit normal pointing out of the heavily doped region, ρ the local charge density, ε the permittivity, and κ1, κ2 the principal curvatures, positive for a sphere with outward normal. For a cloud of Gaussian charges it measures curvatures and gradients from the potential alone and asserts agreement with the law at a saddle point and a convex point, for both directions of the normal. It also asserts the curvature signs on a torus and the modified law for anisotropic permittivity. A finite-volume depletion solver recovers the prescribed 2 MV/cm junction field of the cylinder and the sphere to within one percent. For a rough 4H-SiC edge of 1 µm radius at that field, the output gives a gradient of 2.19 MV/cm per µm, of which the doping charge supplies 0.19. At equal junction field the plane, cylinder and sphere support 1072, 226 and 113 V. With one rough ionization coefficient for both carriers, the cylinder breaks down at about 0.30 of the plane voltage.

## Program and output

```python
# Result under test, at a smooth equipotential with unit normal n:
#     dE_n/dn = rho/eps - (k1 + k2) * E_n
# n points out of the heavily doped region; E_n = n.E; rho is the charge
# density on the side where the derivative is taken; eps is the permittivity;
# k1, k2 are principal curvatures, positive for a sphere with outward n.
# Device part: lengths in um, potentials in V, fields in V/um
# (100 V/um = 1 MV/cm). The p+ region is at potential 0, the n side positive.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import erf


def measure_surface(potential, point, orientation=1):
    """Normal field, its normal derivative and the curvature matrix,
    all measured from the potential alone."""
    step = 1e-3
    field = np.array([-(potential(point + step * axis)
                        - potential(point - step * axis)) / (2 * step)
                      for axis in np.eye(3)])
    normal = orientation * field / np.linalg.norm(field)
    t1 = np.cross([0.0, 0.0, 1.0], normal)
    t1 /= np.linalg.norm(t1)
    t2 = np.cross(normal, t1)
    level = potential(point)
    gradient = -(potential(point + step * normal) - 2 * level
                 + potential(point - step * normal)) / step**2

    def height(u, v):
        base = point + u * t1 + v * t2
        return brentq(lambda w: potential(base + w * normal) - level,
                      -0.02, 0.02, xtol=1e-15)

    d = 5e-3
    h0 = height(0, 0)
    h11 = (height(d, 0) - 2 * h0 + height(-d, 0)) / d**2
    h22 = (height(0, d) - 2 * h0 + height(0, -d)) / d**2
    h12 = (height(d, d) - height(d, -d)
           - height(-d, d) + height(-d, -d)) / (4 * d**2)
    return field @ normal, gradient, -np.array([[h11, h12], [h12, h22]])


# ---- Test of the law on overlapping Gaussian charges (eps = 1) ----
charges = np.array([1.0, 1.0, 0.3])
centres = np.array([[-1.0, 0, 0], [1.0, 0, 0], [0.2, -0.5, 0.6]])
spread = 0.5


def cloud_potential(x):
    r = np.linalg.norm(x - centres, axis=1)
    return np.sum(charges * erf(r / (np.sqrt(2) * spread)) / (4 * np.pi * r))


def cloud_density(x):
    r2 = np.sum((x - centres)**2, axis=1)
    return np.sum(charges * np.exp(-r2 / (2 * spread**2))
                  / (2 * np.pi * spread**2)**1.5)


cloud_rows = []
for name, place in (("saddle", [0.0, 0.6, 0.0]), ("convex", [1.8, 0.5, 0.3])):
    place = np.array(place)
    for orientation in (1, -1):
        e_n, slope, shape = measure_surface(cloud_potential, place, orientation)
        k = np.linalg.eigvalsh(shape)
        predicted = cloud_density(place) - k.sum() * e_n
        size = abs(cloud_density(place)) + np.abs(k).sum() * abs(e_n)
        assert abs(slope - predicted) < 5e-4 * size
        if orientation == 1:
            assert (k[0] * k[1] < 0) == (name == "saddle")
            cloud_rows.append((name, k[0], k[1], slope, predicted))


# ---- Curvatures at the outer and inner rim of a torus (signs) ----
def ring_potential(x, ring=5.0):
    return -np.hypot(np.hypot(x[0], x[1]) - ring, x[2])


for x_rim, second in ((6.0, 1 / 6.0), (4.0, -1 / 4.0)):
    shape = measure_surface(ring_potential, np.array([x_rim, 0, 0]))[2]
    assert np.allclose(np.linalg.eigvalsh(shape), sorted([1.0, second]),
                       atol=2e-4)

# ---- Anisotropic permittivity: point charge, side-wall point ----
perp_test, par_test = 1.0, 1.5


def anisotropic_potential(x):
    return 1 / np.sqrt((x[0]**2 + x[1]**2) / perp_test + x[2]**2 / par_test)


e_n, slope, shape = measure_surface(anisotropic_potential,
                                    np.array([1.0, 0, 0]))
aniso_law = -(shape[0, 0] + par_test / perp_test * shape[1, 1]) * e_n
assert abs(slope - aniso_law) < 5e-4 * abs(slope)
assert abs(slope + np.trace(shape) * e_n) > 0.05 * abs(slope)

# ---- Worked example: rough typical values for a 4H-SiC p+n edge ----
q = const.e
donors_cm3, acceptors_cm3 = 1e16, 1e19
eps_perp, eps_par = 9.7, 10.0
r_j, r_mask = 1.0, 50.0
e_peak = 200.0
eps = eps_perp * const.epsilon_0 * 1e-6            # F/um
charge_term = q * donors_cm3 * 1e-12 / eps         # V/um^2


def depletion_edge(e_j, m):
    return (r_j**(m + 1)
            + (m + 1) * r_j**m * e_j / charge_term)**(1 / (m + 1))


def field_size(r, e_j, m):
    return (r_j**m * e_j - charge_term * (r**(m + 1) - r_j**(m + 1))
            / (m + 1)) / r**m


def voltage(e_j, m):
    r_d = depletion_edge(e_j, m)
    if m == 0:
        return e_j**2 / (2 * charge_term)
    if m == 1:
        return charge_term / 2 * (r_d**2 * np.log(r_d / r_j)
                                  - (r_d**2 - r_j**2) / 2)
    return charge_term / 3 * (r_d**3 * (1 / r_j - 1 / r_d)
                              - (r_d**2 - r_j**2) / 2)


def solve_depletion(bias, flat_length, power, arc_cells, n_cells):
    """Flux balance in cells along the junction and its normal. Fully
    depleted where potential < bias, neutral where potential = bias.
    Returns the field size along the junction."""
    t = np.linspace(0, 1, n_cells + 1)
    faces = 8.0 * np.expm1(3.5 * t) / np.expm1(3.5)
    mid, dn = (faces[1:] + faces[:-1]) / 2, np.diff(faces)
    ds = np.full(arc_cells, r_j * np.pi / 2 / arc_cells)
    bend = np.full(arc_cells, 1 / r_j)
    if flat_length > 0:
        u = np.linspace(0, 1, 5 * arc_cells // 3 + 1)
        flat = np.diff(flat_length * np.expm1(3 * u) / np.expm1(3))[::-1]
        ds = np.concatenate([flat, ds])
        bend = np.concatenate([np.zeros(len(flat)), bend])
    stretch = 1 + np.outer(bend, mid)
    area = (1 + np.outer(bend, faces))**power * ds[:, None]
    source = (charge_term * stretch**power * ds[:, None] * dn).ravel()
    index = np.arange(len(ds) * n_cells).reshape(len(ds), n_cells)
    half = stretch * ds[:, None] / 2
    a = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    b = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    link = np.concatenate([(area[:, 1:-1] / np.diff(mid)).ravel(),
                           (dn / (half[:-1] + half[1:])).ravel()])
    wall = index[:, 0]
    rows = np.concatenate([a, b, a, b, wall])
    cols = np.concatenate([a, b, b, a, wall])
    vals = np.concatenate([link, link, -link, -link, area[:, 0] / mid[0]])
    matrix = coo_matrix((vals, (rows, cols)),
                        shape=(index.size, index.size)).tocsr()
    neutral = np.tile(mid > np.sqrt(2 * bias / charge_term), len(ds))
    for _ in range(250):
        phi = np.full(index.size, float(bias))
        free = np.flatnonzero(~neutral)
        fixed = np.flatnonzero(neutral)
        part = matrix[free]
        right = source[free] - part[:, fixed] @ phi[fixed]
        phi[free] = spsolve(part[:, free].tocsc(), right)
        spare = source - matrix @ phi
        updated = np.where(neutral, spare > -1e-9 * source,
                           phi > bias * (1 + 1e-12))
        if np.array_equal(updated, neutral):
            return phi.reshape(index.shape)[:, 0] / mid[0]
        neutral = updated
    raise AssertionError("depletion boundary did not settle")


volts = [voltage(e_peak, m) for m in range(3)]
widths = [depletion_edge(e_peak, m) - r_j for m in range(3)]
for m in range(3):
    by_quadrature = quad(field_size, r_j, r_j + widths[m],
                         args=(e_peak, m))[0]
    assert abs(by_quadrature / volts[m] - 1) < 1e-8
solver_fields = [solve_depletion(volts[m], 0, m, 3, 120)[0] for m in (1, 2)]
# one percent covers the finite cell size at the depletion edge
assert all(abs(f / e_peak - 1) < 0.01 for f in solver_fields)

# Two-dimensional edge: flat junction joined to a quarter cylinder
edge_coarse = solve_depletion(volts[1], 15.0, 1, 12, 60)
edge_fine = solve_depletion(volts[1], 15.0, 1, 24, 120)
e_flat = np.sqrt(2 * charge_term * volts[1])
assert abs(edge_fine[0] / e_flat - 1) < 0.01
assert abs(edge_coarse.max() / edge_fine.max() - 1) < 0.02
peak_cell = int(np.argmax(edge_fine)) - (len(edge_fine) - 24)
assert peak_cell >= 0 and edge_fine.max() > 1.2 * e_flat
peak_angle = (peak_cell + 0.5) / 24 * 90

# ---- Avalanche: one rough coefficient a*exp(-b/E) for both carriers ----
ion_a, ion_b = 300.0, 1700.0                       # 1/um, V/um


def ionization(e_j, m):
    def rate(r):
        return ion_a * np.exp(-ion_b / max(field_size(r, e_j, m), 1e-6))
    return quad(rate, r_j, depletion_edge(e_j, m), limit=200)[0]


ion_now = [ionization(e_peak, m) for m in range(3)]
assert max(ion_now) < 1
e_break = [brentq(lambda e: ionization(e, m) - 1, 100, 1000)
           for m in range(3)]
v_break = [voltage(e_break[m], m) for m in range(3)]
assert e_break[0] < e_break[1] < e_break[2]
assert v_break[0] > v_break[1] > v_break[2]

# ---- Other neglected effects ----
gap_ev, tunnel_mass = 3.2, 0.3
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e)
                   * (gap_ev * q)**1.5 / (3 * q * const.hbar * e_peak * 1e6))
p_depth = e_peak * eps / (q * acceptors_cm3 * 1e-12)
p_drop = e_peak * p_depth / 2
p_drop_flat = p_drop * (e_flat / e_peak)**2
tangential = (p_drop - p_drop_flat) / (np.pi * r_j / 2)
aniso_shift = (eps_par / eps_perp - 1) * e_peak / r_j
oxide_cm2 = 1e12
oxide_field = q * oxide_cm2 * 1e-8 / eps
hot = 450.0
debye = np.sqrt(eps * const.k * hot / (q**2 * donors_cm3 * 1e-12))
drift_speed = 2e7
leak_limit = 0.01 * q * donors_cm3 * drift_speed

# ---- Output ----
for name, k1, k2, slope, predicted in cloud_rows:
    print(f"cloud {name}: k1={k1:.4f} k2={k2:.4f} (scaled units)")
    print(f"  gradient measured {slope:.6f}, law {predicted:.6f}")
print(f"donors {donors_cm3:.1e}, acceptors {acceptors_cm3:.1e} cm^-3")
print(f"relative permittivity perp {eps_perp}, par {eps_par}")
print(f"junction radius {r_j} um, mask corner radius {r_mask} um")
print(f"outward normal field E_n {-e_peak/100:.2f} MV/cm")
print(f"charge term rho/eps {charge_term/100:.4f} MV/cm per um")
for m, name in enumerate(("plane", "cylinder", "sphere")):
    curve = m * e_peak / r_j
    print(f"{name}: -(k1+k2)E_n {curve/100:.3f} MV/cm per um")
    print(f"  dE_n/dn {(charge_term+curve)/100:.4f} MV/cm per um")
    print(f"  depletion width {widths[m]:.3f} um, voltage {volts[m]:.1f} V")
for name, k2 in (("convex corner", 1 / (r_mask + r_j)),
                 ("hole in p+", -1 / (r_mask - r_j))):
    total = charge_term + (1 / r_j + k2) * e_peak
    print(f"{name}: k2 {k2:.5f} 1/um, dE_n/dn {total/100:.4f} MV/cm per um")
print(f"solver field, cylinder {solver_fields[0]/100:.4f} MV/cm")
print(f"solver field, sphere {solver_fields[1]/100:.4f} MV/cm")
print(f"2D edge at {volts[1]:.1f} V: peak {edge_fine.max()/100:.3f} MV/cm")
print(f"  coarse-mesh peak {edge_coarse.max()/100:.3f} MV/cm")
print(f"  peak angle {peak_angle:.0f} deg (0 = bottom, 90 = top surface)")
print(f"  flat-junction field {e_flat/100:.3f} MV/cm (formula)")
print(f"ionization a {ion_a*1e4:.1e} 1/cm, b {ion_b/100:.1f} MV/cm (rough)")
for m, name in enumerate(("plane", "cylinder", "sphere")):
    print(f"{name}: ionization integral {ion_now[m]:.4f} at example field")
    print(f"  breakdown {e_break[m]/100:.2f} MV/cm, {v_break[m]:.0f} V")
print(f"cylinder/plane breakdown voltage ratio {v_break[1]/v_break[0]:.3f}")
print(f"tunnelling: gap {gap_ev} eV, mass {tunnel_mass} m_e (rough)")
print(f"  WKB exponent {tunnel_exponent:.0f}")
print(f"p+ depletion depth {p_depth*1e3:.1f} nm, drop {p_drop:.2f} V")
print(f"  upper bound on arc-mean tangential field {tangential/100:.4f} MV/cm")
print(f"anisotropy shift of gradient {aniso_shift/100:.3f} MV/cm per um")
print(f"oxide charge {oxide_cm2:.0e} cm^-2: field {oxide_field/100:.3f} MV/cm")
print(f"Debye length at {hot:.0f} K {debye*1e3:.0f} nm")
print(f"drift speed {drift_speed:.0e} cm/s (rough)")
print(f"  current for 1% mobile charge {leak_limit:.0f} A/cm^2")
print("tests ok")
```

Printed output:

```
cloud saddle: k1=-0.6958 k2=1.4513 (scaled units)
  gradient measured 0.024917, law 0.024914
cloud convex: k1=0.8660 k2=0.8844 (scaled units)
  gradient measured -0.058209, law -0.058210
donors 1.0e+16, acceptors 1.0e+19 cm^-3
relative permittivity perp 9.7, par 10.0
junction radius 1.0 um, mask corner radius 50.0 um
outward normal field E_n -2.00 MV/cm
charge term rho/eps 0.1865 MV/cm per um
plane: -(k1+k2)E_n 0.000 MV/cm per um
  dE_n/dn 0.1865 MV/cm per um
  depletion width 10.721 um, voltage 1072.1 V
cylinder: -(k1+k2)E_n 2.000 MV/cm per um
  dE_n/dn 2.1865 MV/cm per um
  depletion width 3.737 um, voltage 225.6 V
sphere: -(k1+k2)E_n 4.000 MV/cm per um
  dE_n/dn 4.1865 MV/cm per um
  depletion width 2.213 um, voltage 113.0 V
convex corner: k2 0.01961 1/um, dE_n/dn 2.2258 MV/cm per um
hole in p+: k2 -0.02041 1/um, dE_n/dn 2.1457 MV/cm per um
solver field, cylinder 1.9998 MV/cm
solver field, sphere 1.9996 MV/cm
2D edge at 225.6 V: peak 1.954 MV/cm
  coarse-mesh peak 1.953 MV/cm
  peak angle 88 deg (0 = bottom, 90 = top surface)
  flat-junction field 0.917 MV/cm (formula)
ionization a 3.0e+06 1/cm, b 17.0 MV/cm (rough)
plane: ionization integral 0.0633 at example field
  breakdown 2.70 MV/cm, 1959 V
cylinder: ionization integral 0.0064 at example field
  breakdown 4.06 MV/cm, 585 V
sphere: ionization integral 0.0032 at example field
  breakdown 4.73 MV/cm, 314 V
cylinder/plane breakdown voltage ratio 0.298
tunnelling: gap 3.2 eV, mass 0.3 m_e (rough)
  WKB exponent 107
p+ depletion depth 10.7 nm, drop 1.07 V
  upper bound on arc-mean tangential field 0.0054 MV/cm
anisotropy shift of gradient 0.062 MV/cm per um
oxide charge 1e+12 cm^-2: field 0.187 MV/cm
Debye length at 450 K 46 nm
drift speed 2e+07 cm/s (rough)
  current for 1% mobile charge 320 A/cm^2
tests ok
```
